# Dividing 3 V between silicon dioxide and a high-permittivity oxide: a numerical check

```python
"""
Result under test: a voltage V across two linear, charge-free insulating layers
divides as V1 = V*(t1/k1)/(t1/k1 + t2/k2), V2 = V - V1.
t = thickness, k = relative permittivity; layer 1 = silicon dioxide (silicon side),
layer 2 = high-permittivity oxide (gate side). Drops are positive from gate to silicon.
With a sheet charge s at the common face: V1 = (C2*V + s)/(C1 + C2), C = eps0*k/t.
The program also sizes breakdown, trapping, tunnelling and the drop in silicon.
Internal units are SI, except the tunnelling part, which uses nm and eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

EPS0 = const.epsilon_0
Q = const.e
NM = 1e-9


def divide(voltage, thicknesses, permittivities):
    """Derived formula: drops proportional to thickness over permittivity."""
    weights = np.array(thicknesses) / np.array(permittivities)
    return voltage * weights / weights.sum()


def poisson(voltage, thicknesses, permittivities, sheet=0.0, step=0.05 * NM):
    """Finite volumes, gate to silicon; sheet charge at the first inner face.
    Returns layer drops, displacement at the gate, field energy per area."""
    counts = [int(round(t / step)) for t in thicknesses]
    eps = EPS0 * np.repeat(permittivities, counts)
    size = len(eps) + 1
    matrix = np.zeros((size, size))
    source = np.zeros(size)
    matrix[0, 0] = matrix[-1, -1] = 1.0
    source[0] = voltage
    for i in range(1, size - 1):
        left, right = eps[i - 1] / step, eps[i] / step
        matrix[i, i - 1], matrix[i, i], matrix[i, i + 1] = -left, left + right, -right
    source[counts[0]] += sheet
    potential = np.linalg.solve(matrix, source)
    faces = np.concatenate(([0], np.cumsum(counts)))
    field = -np.diff(potential) / step
    energy = 0.5 * np.sum(eps * field**2) * step
    return -np.diff(potential[faces]), eps[0] * field[0], energy


# Inputs
V = 3.0
t1, t2 = 1.0 * NM, 10.0 * NM
k1, k2 = 3.9, 30.0

# Ideal division
V2, V1 = divide(V, [t2, t1], [k2, k1])
E1, E2 = V1 / t1, V2 / t2
C1, C2 = EPS0 * k1 / t1, EPS0 * k2 / t2
C = C1 * C2 / (C1 + C2)
D = C * V
energy = 0.5 * C * V**2
eot = t1 + t2 * k1 / k2
drops, D_num, energy_num = poisson(V, [t2, t1], [k2, k1])
assert np.allclose(drops, [V2, V1], rtol=1e-8)
assert np.isclose(D_num, D, rtol=1e-8)
assert np.isclose(energy_num, energy, rtol=1e-8)
assert np.isclose(drops[1] / t1, V / eot, rtol=1e-8)
naive_V1 = V * t1 / (t1 + t2)
assert abs(drops[1] - naive_V1) > 0.5

# Breakdown: rough limit for silicon dioxide
E_limit = 10e8
V_limit = E_limit * eot
drops_limit = poisson(V_limit, [t2, t1], [k2, k1])[0]
assert np.isclose(drops_limit[1] / t1, E_limit, rtol=1e-8)
assert E1 > E_limit

# Trapped electrons at the common face that lower V1 by 0.1 V
shift = -0.1
sheet = shift * (C1 + C2)
drops_trap = poisson(V, [t2, t1], [k2, k1], sheet)[0]
V1_trap = (C2 * V + sheet) / (C1 + C2)
assert np.allclose(drops_trap, [V - V1_trap, V1_trap], rtol=1e-8)
assert drops_trap[1] < V1 and drops_trap[0] > V2

# Other permittivity, other thickness, and a silicon charge layer in series
k_ceria = 25.0
V1_ceria = divide(V, [t2, t1], [k_ceria, k1])[1]
assert np.isclose(poisson(V, [t2, t1], [k_ceria, k1])[0][1], V1_ceria, rtol=1e-8)
t1_thick = 1.1 * NM
V1_thick = divide(V, [t2, t1_thick], [k2, k1])[1]
assert np.isclose(poisson(V, [t2, t1_thick], [k2, k1])[0][1], V1_thick, rtol=1e-8)
k_si, depth_si = 11.7, 1.0 * NM
three = divide(V, [t2, t1, depth_si], [k2, k1, k_si])
assert np.allclose(poisson(V, [t2, t1, depth_si], [k2, k1, k_si])[0], three, rtol=1e-8)

# Tunnelling through the silicon dioxide, lengths in nm and energies in eV
barrier, kinetic, edge2, mass_ratio = 3.0, 0.2, 1.0, 0.5
wave_factor = 2 * mass_ratio * const.m_e * Q / const.hbar**2 * NM**2
width, slope = t1 / NM, E1 * NM
exponent = 4 * np.sqrt(wave_factor) / (3 * slope) * (
    barrier**1.5 - (barrier - V1)**1.5)
exponent_num = 2 * quad(
    lambda x: np.sqrt(wave_factor * (barrier - slope * x)), 0, width)[0]
assert np.isclose(exponent, exponent_num, rtol=1e-8)
transmission = np.exp(-exponent)

# Wave solution: outgoing wave in the second oxide, integrated back to silicon
kinetic_out = kinetic + V1 - edge2
assert kinetic_out > 0
k_in, k_out = np.sqrt(wave_factor * kinetic), np.sqrt(wave_factor * kinetic_out)
wave = solve_ivp(
    lambda x, y: [y[1], wave_factor * (barrier - slope * x) * y[0]],
    (width, 0.0), np.array([1.0 + 0j, 1j * k_out]),
    method="DOP853", rtol=1e-10, atol=1e-12)
psi, dpsi = wave.y[:, -1]
incident = 0.5 * (psi + dpsi / (1j * k_in))
reflected = 0.5 * (psi - dpsi / (1j * k_in))
transmission_wave = k_out / (k_in * abs(incident)**2)
# flux conservation tests the integration
flux = k_in * (abs(incident)**2 - abs(reflected)**2)
assert np.isclose(flux, k_out, rtol=1e-4)
# the exponential omits a prefactor of order one
assert 1 / 3 < transmission_wave / transmission < 3

attempt_rate = kinetic * Q / const.h
current = D * attempt_rate * transmission
trap_time = abs(sheet) / current

print(f"Voltage across the stack: {V:.1f} V")
print(f"SiO2 thickness, permittivity: {t1/NM:.1f} nm, {k1:.1f}")
print(f"Second oxide thickness, permittivity: {t2/NM:.1f} nm, {k2:.1f}")
print(f"SiO2 thickness/permittivity: {t1/NM/k1:.4f} nm")
print(f"Second oxide thickness/permittivity: {t2/NM/k2:.4f} nm")
print(f"Drop in SiO2: {V1:.4f} V")
print(f"Drop in second oxide: {V2:.4f} V")
print(f"Share of SiO2: {100*V1/V:.2f} percent")
print(f"Poisson solution, SiO2 drop: {drops[1]:.4f} V")
print(f"Poisson solution, second oxide drop: {drops[0]:.4f} V")
print(f"Wrong SiO2 drop from thickness alone: {naive_V1:.4f} V")
print(f"Field in SiO2: {E1/1e8:.3f} MV/cm")
print(f"Field in second oxide: {E2/1e8:.3f} MV/cm")
print(f"Field ratio SiO2/second oxide: {E1/E2:.3f}")
print(f"Capacitance of SiO2: {C1*100:.3f} uF/cm2")
print(f"Capacitance of second oxide: {C2*100:.3f} uF/cm2")
print(f"Capacitance of stack: {C*100:.3f} uF/cm2")
print(f"Displacement = gate charge: {D*100:.3f} uC/cm2")
print(f"Gate charge in elementary charges: {D/Q*1e-4:.3e} per cm2")
print(f"Stored energy: {energy*100:.3f} uJ/cm2")
print(f"Equivalent oxide thickness: {eot/NM:.3f} nm")
print(f"Rough SiO2 field limit (assumed): {E_limit/1e8:.1f} MV/cm")
print(f"SiO2 field / rough limit: {E1/E_limit:.3f}")
print(f"Stack voltage at rough limit: {V_limit:.3f} V")
print(f"Chosen shift of SiO2 drop by trapping: {shift:.2f} V")
print(f"Sheet charge needed: {sheet*100:.3f} uC/cm2")
print(f"Trapped electrons needed: {abs(sheet)/Q*1e-4:.2e} per cm2")
print(f"SiO2 and second oxide drops then: {V1_trap:.4f} V, {V-V1_trap:.4f} V")
print(f"SiO2 drop if second permittivity is {k_ceria:.0f}: {V1_ceria:.4f} V")
print(f"SiO2 drop if SiO2 is {t1_thick/NM:.1f} nm thick: {V1_thick:.4f} V")
print(f"Silicon permittivity, charge depth: {k_si:.1f}, {depth_si/NM:.1f} nm")
print(f"With silicon in series, drop in silicon: {three[2]:.3f} V")
print(f"With silicon in series, drop in SiO2: {three[1]:.3f} V")
print(f"With silicon in series, second oxide: {three[0]:.3f} V")
print(f"Barrier above electron energy (assumed): {barrier:.1f} eV")
print(f"Barrier at far side of SiO2: {barrier-V1:.3f} eV")
print(f"Tunnelling mass (assumed): {mass_ratio:.1f} electron masses")
print(f"Electron energy in silicon (assumed): {kinetic:.1f} eV")
print(f"Second oxide band edge above silicon (assumed): {edge2:.1f} eV")
print(f"Electron energy above second oxide edge: {kinetic_out:.3f} eV")
print(f"Tunnelling exponent: {exponent:.2f} (no unit)")
print(f"Transmission, exponential estimate: {transmission:.1e} (no unit)")
print(f"Transmission, wave solution: {transmission_wave:.1e} (no unit)")
print(f"Attempt rate: {attempt_rate:.1e} per s")
print(f"Tunnelling current, rough: {current/1e4:.0e} A/cm2")
print(f"Shortest time to trap the sheet charge, rough: {trap_time*1e9:.1g} ns")
print("finished without a failed check")
```

Output:

```
Voltage across the stack: 3.0 V
SiO2 thickness, permittivity: 1.0 nm, 3.9
Second oxide thickness, permittivity: 10.0 nm, 30.0
SiO2 thickness/permittivity: 0.2564 nm
Second oxide thickness/permittivity: 0.3333 nm
Drop in SiO2: 1.3043 V
Drop in second oxide: 1.6957 V
Share of SiO2: 43.48 percent
Poisson solution, SiO2 drop: 1.3043 V
Poisson solution, second oxide drop: 1.6957 V
Wrong SiO2 drop from thickness alone: 0.2727 V
Field in SiO2: 13.043 MV/cm
Field in second oxide: 1.696 MV/cm
Field ratio SiO2/second oxide: 7.692
Capacitance of SiO2: 3.453 uF/cm2
Capacitance of second oxide: 2.656 uF/cm2
Capacitance of stack: 1.501 uF/cm2
Displacement = gate charge: 4.504 uC/cm2
Gate charge in elementary charges: 2.811e+13 per cm2
Stored energy: 6.756 uJ/cm2
Equivalent oxide thickness: 2.300 nm
Rough SiO2 field limit (assumed): 10.0 MV/cm
SiO2 field / rough limit: 1.304
Stack voltage at rough limit: 2.300 V
Chosen shift of SiO2 drop by trapping: -0.10 V
Sheet charge needed: -0.611 uC/cm2
Trapped electrons needed: 3.81e+12 per cm2
SiO2 and second oxide drops then: 1.2043 V, 1.7957 V
SiO2 drop if second permittivity is 25: 1.1719 V
SiO2 drop if SiO2 is 1.1 nm thick: 1.3750 V
Silicon permittivity, charge depth: 11.7, 1.0 nm
With silicon in series, drop in silicon: 0.380 V
With silicon in series, drop in SiO2: 1.139 V
With silicon in series, second oxide: 1.481 V
Barrier above electron energy (assumed): 3.0 eV
Barrier at far side of SiO2: 1.696 eV
Tunnelling mass (assumed): 0.5 electron masses
Electron energy in silicon (assumed): 0.2 eV
Second oxide band edge above silicon (assumed): 1.0 eV
Electron energy above second oxide edge: 0.504 eV
Tunnelling exponent: 11.07 (no unit)
Transmission, exponential estimate: 1.6e-05 (no unit)
Transmission, wave solution: 2.5e-05 (no unit)
Attempt rate: 4.8e+13 per s
Tunnelling current, rough: 3e+03 A/cm2
Shortest time to trap the sheet charge, rough: 0.2 ns
finished without a failed check
```
